# Critical rods from a square-layer magnet: a wrong attempt and its repair

## The model and the question

K$_2$CoF$_4$ is represented here by an assumed model: square layers of Ising spins $S^z=\sigma/2$ with $\sigma=\pm1$, antiferromagnetic coupling between nearest neighbours at distance $d$, and no coupling between layers. The assumed spacing is $d=$ 0.4 nm. All results below belong to this model.

Conventions:

- The reduced temperature is $t=(T-T_c)/T_c>0$, and no field is applied.
- The in-plane wave vector $\mathbf q$ is measured from the antiferromagnetic point $(\pi/d,\pi/d)$.
- $S(\mathbf q)$ is the Fourier sum of $\langle S^z_iS^z_j\rangle$ per spin.
- $\chi(\mathbf q)$ is the moment per spin divided by the field $B$ of the same wave vector, with moment $g\mu_BS^z$.
- $\kappa$ is the inverse correlation length, $\xi=1/\kappa$.

**Stop and predict.** How does $S$ depend on the wave-vector component normal to the layers?

*Answer.* It does not depend on it. Spins in different layers are independent, and each has zero mean above $T_c$, so their correlation vanishes. The scattering function forms rods normal to the layers.

**The question.** Find $\kappa$ and $\xi$ at $t=$ 0.01. Then find by what factors the rod narrows and its peak grows on cooling from $t=$ 0.04 to $t=$ 0.01.

## The attempt (WRONG: it uses mean-field exponents inside the critical region)

**Line A1: from scattering to susceptibility.** With $S(\mathbf q)=\int S(\mathbf q,\omega)\,d\omega$, the fluctuation–dissipation theorem reads

$$S(\mathbf q,\omega)=\frac{\hbar}{\pi(g\mu_B)^2}\,\frac{\chi''(\mathbf q,\omega)}{1-e^{-\hbar\omega/kT}} .$$

If all the spectral weight lies at $\hbar|\omega|\ll kT$, the factor $\hbar/(1-e^{-\hbar\omega/kT})$ becomes $kT/\omega$. The Kramers–Kronig relation $\chi(\mathbf q)=\pi^{-1}\int\chi''(\mathbf q,\omega)\,d\omega/\omega$ then gives the static approximation

$$S(\mathbf q)=\frac{kT\,\chi(\mathbf q)}{(g\mu_B)^2}.$$

Here $\chi(\mathbf q)$ is the isothermal susceptibility, which the relaxing system is taken to reach at zero frequency. For the Ising energy alone, every $S^z_i$ commutes with the Hamiltonian, and differentiating the thermal average with respect to the field gives the same relation directly.

**Line A2: mean-field response.** Reverse the sign of $\sigma$ on one sublattice. The coupling energy becomes $-J\sigma_i\sigma_j$ per bond with $J>0$, and $\mathbf q$ becomes the ordinary wave vector of the reversed spins. Replace each neighbour by its average and linearise:

$$\langle\sigma\rangle_{\mathbf q}=\frac{\tfrac12g\mu_BB_{\mathbf q}+4J\gamma_{\mathbf q}\langle\sigma\rangle_{\mathbf q}}{kT},\qquad \gamma_{\mathbf q}=\tfrac12(\cos q_xd+\cos q_yd).$$

Solving, with $kT_c=4J$ in this approximation,

$$\chi(\mathbf q)=\frac{(g\mu_B)^2}{4k\,(T-T_c\gamma_{\mathbf q})}.$$

**Stop and predict.** Expand $\gamma_{\mathbf q}$ to second order in $q$. What replaces the factor 6 of a cubic lattice?

*Answer.* On the square lattice $\gamma_{\mathbf q}\simeq1-q^2d^2/4$, so the factor is 4. On a cubic lattice the neighbour average gives $1-q^2d^2/6$, hence $\kappa^2=6(T-T_c)/(T_cd^2)$.

**Line A3: the Ornstein–Zernike form.** For $qd\ll1$,

$$\chi(\mathbf q)=\chi(0)\frac{\kappa^2}{\kappa^2+q^2},\qquad \kappa^2=\frac{4(T-T_c)}{T_cd^2}=\frac{4t}{d^2}.$$

This contains $\nu=1/2$, from $\kappa\propto t^\nu$, and $\eta=0$, from $\chi\propto q^{-2+\eta}$ at $T_c$. In three dimensions the transform of $1/(\kappa^2+q^2)$ is proportional to $e^{-\kappa r}/r$. In a layer it is proportional to the Bessel function $K_0(\kappa r)$, which tends to $\sqrt{\pi/(2\kappa r)}\,e^{-\kappa r}$ for $\kappa r\gg1$.

**Line A4: numbers.** At $t=$ 0.01, line A3 gives $\kappa=$ 0.500 nm$^{-1}$ and $\xi=$ 2.00 nm. On cooling from $t=$ 0.04, the rod narrows by a factor 2.00. To leading power in $t$, its peak grows by a factor 4.00.

**These answers are wrong.** Before reading on, look for a quantity that the attempt predicts and that is known independently.

## The symptom

Every spin obeys $(S^z)^2=1/4$. The average of $S(\mathbf q)$ over the Brillouin zone is the on-site correlation, so it must equal $1/4$ at every temperature.

**Stop and predict.** Insert lines A1 and A2 into this average. Will the result be below, at or above $1/4$?

*Answer.* Lines A1 and A2 give $4S(\mathbf q)=[1-\gamma_{\mathbf q}/(1+t)]^{-1}$. Its zone average is

$$4\,\overline{S}=\frac{2}{\pi}\,\mathrm K(m),\qquad m=\frac{1}{(1+t)^2},$$

where $\mathrm K(m)=\int_0^{\pi/2}(1-m\sin^2\theta)^{-1/2}d\theta$. The required value is 1. Since $\mathrm K(m)>\pi/2$ for $m>0$, the result lies above it:

| $t$ | $4\overline S$ in the attempt | required |
|---|---|---|
| 1 | 1.07 | 1 |
| 0.01 | 2.14 | 1 |

At $t=$ 0.01 the attempt assigns the spins more than twice the fluctuation they can have. As $t\to0$ we have $m\to1$, and the average diverges. The source is the small-$q$ part: in two dimensions $\int q\,dq/q^2$ diverges logarithmically at its lower limit.

## The faulty line

Line A1 stands, since it does not use the mean-field approximation. The faulty line is A2, applied at $t=$ 0.01. There each neighbour became its average, and the correlated fluctuations of neighbours were dropped. The zone average shows that these fluctuations cannot be dropped here. Substituting the true $T_c$ into $t$ does not restore them.

Line A3 expands A2 correctly for $qd\ll1$ and so inherits the fault:

$$\kappa^2=\frac{4t}{d^2}\quad\text{with}\quad\nu=\tfrac12,\ \eta=0.$$

## The mended derivation

**Step 1: the correlation length.** Keep the sublattice reversal and put $K=J/kT$. Onsager's solution of the square lattice gives the critical point and, for $T>T_c$, the decay rate along a bond direction:

$$\sinh2K_c=1,\qquad \kappa d=\ln\coth K-2K,\qquad K=\frac{K_c}{1+t}.$$

**Stop and predict.** Expand $\kappa d$ about $K_c=\tfrac12\ln(1+\sqrt2)$. Which power of $t$ comes first?

*Answer.* The derivative with respect to $K$ is $-2/\sinh2K-2$, which equals $-4$ at $K_c$. To first order $K-K_c=-K_ct$, so

$$\kappa d\simeq4K_ct=2\ln(1+\sqrt2)\,t .$$

The first power appears, hence $\nu=1$.

**Step 2: the decay at $T_c$.** At the critical point, the correlation between spins $N$ diagonal steps apart is the Kaufman–Onsager determinant

$$\langle\sigma_{0,0}\,\sigma_{N,N}\rangle=\det\left[\frac{1}{\pi(i-j+\frac12)}\right]_{i,j=0}^{N-1}.$$

For large $N$ it falls as $N^{-1/4}$. Comparing $N=16$ with $N=32$ gives a decay exponent of 0.250. In two dimensions the correlation at $T_c$ falls as $r^{-\eta}$, so $\eta=1/4$.

**Step 3: the peak.** Take the scaling form $\langle\sigma_0\sigma_{\mathbf r}\rangle=r^{-1/4}f(\kappa r)$ for $r\gg d$ as a premise. Summing over the layer,

$$S(0)\propto\int_0^\infty r\,dr\,r^{-1/4}f(\kappa r)=\kappa^{-7/4}\int_0^\infty x^{3/4}f(x)\,dx .$$

With $\kappa\propto t$, the peak grows as $t^{-7/4}$. By line A1, $\chi(0)$ has the same leading power.

**Step 4: the profile.** The same scaling form gives $S(\mathbf q)=\kappa^{-7/4}F(q/\kappa)$ for $qd\ll1$, which replaces the Ornstein–Zernike profile. The half-width of the rod is a fixed multiple of $\kappa$. At $T_c$ the profile is $q^{-7/4}$ instead of $q^{-2}$.

**Stop and predict.** Does this profile remove the divergence that exposed the attempt?

*Answer.* Yes. The small-$q$ part of the zone average is now $\int_0^{\Lambda}q\,dq\,q^{-7/4}=4\Lambda^{1/4}$, which is finite for any finite cutoff $\Lambda$.

## The size of the error

The values of $\kappa$ and $\xi$ use Onsager's full expression. The two cooling factors use leading powers of $t$.

| Quantity | Wrong attempt | Mended |
|---|---|---|
| $\kappa$ at $t=$ 0.01 (nm$^{-1}$) | 0.500 | 0.0438 |
| $\xi$ at $t=$ 0.01 (nm) | 2.00 | 22.8 |
| Narrowing from $t=$ 0.04 to 0.01 | 2.00 | 4.00 |
| Peak growth from $t=$ 0.04 to 0.01 | 4.00 | 11.3 |

At $t=$ 0.01 the attempt makes $\kappa$ too large by a factor 11.4, and $\xi$ too small by the same factor. It also understates the growth of the peak by a factor 2.83.

**Stop and predict.** Does the error in $\kappa$ shrink as $T_c$ is approached?

*Answer.* It grows. Dividing the two leading forms gives

$$\frac{\kappa_{\text{wrong}}}{\kappa_{\text{mended}}}\simeq\frac{2\sqrt t}{4K_ct}=\frac{1}{\ln(1+\sqrt2)\,\sqrt t}.$$

With Onsager's full expression in the denominator, the factors are:

| $t$ | $\kappa_{\text{wrong}}/\kappa_{\text{mended}}$ |
|---|---|
| 0.04 | 5.83 |
| 0.01 | 11.4 |
| 0.001 | 35.9 |

The relation $S(\mathbf q)=kT\chi(\mathbf q)/(g\mu_B)^2$ survives the repair. What changes is the susceptibility put into it: for the critical square Ising layer, $\nu=1$ and $\eta=1/4$ replace $\nu=1/2$ and $\eta=0$.